# Why program-and-verify narrows memristor resistance, and how relaxation limits it

## What scaling already fixes

A memristor cell is written by pulses that raise its conductance $G$ by random amounts of mean $m$. Pulsing stops at the first reading at or above a threshold $T$. What spread of $G$ is left over many cells?

The answer is a conductance. The conductances available are the step $m$, the distance $D$ from start to threshold, and the spread $\sigma_0$ of the starting values. Suppose that a cell which has taken many steps keeps no memory of where it started. Then $D$ and $\sigma_0$ drop out, and the spread must be
$$\sigma_{\rm v}=a\,m ,$$
with $a$ a pure number set by the statistics of the steps. With steps that do not depend on $G$, a fixed number of pulses has no such loss of memory, and its spread grows with the distance. (Steps that shrink toward a saturation level do make a fixed count forget the start, and its spread then falls again near saturation.)

Relaxation after the verifying reading obeys a scaling argument too. Let the defects responsible have no preferred time scale, in the strict sense that every decade of relaxation rates holds the same number of them. (A number per decade that falls as a power of the rate does not qualify: its variance grows as a power of time.) The variance gathered between the verifying time $t_{\rm v}$ and the time of use $t_{\rm r}$, both counted from the last pulse, can then depend on nothing but the ratio $t_{\rm r}/t_{\rm v}$. If changes in successive intervals are independent, their variances add while the time ratios multiply. A continuous function with $f(xy)=f(x)+f(y)$ is a logarithm, so
$$\sigma_{\rm r}^2=B\ln(t_{\rm r}/t_{\rm v}),$$
where $B$ is a property of the defects. If the size of the pulses does not alter the defects, $B$ does not contain $m$: finer pulses then reduce the first spread, as long as the steps stay large compared with the scatter that the defects' jumps add to each increment, and leave the second alone. What remains is to prove the loss of memory and the independence, and to find $a$ and $B$.

## The model

Pulse $i$ adds $X_i=g\,m\,\xi_i$. The $\xi_i$ are independent gamma variables of mean 1 and integer shape $k$, so their variance is $1/k$. The gain $g$ belongs to the cell and is the same for all its pulses; over the cells it has mean 1 and variance $c^2$. Start, gain and $\xi_i$ are independent. An increment is counted from one verifying reading to the next, so it includes the fast relaxation before the reading. Increments are taken as positive and independent of $G$, and readings as noiseless. These three assumptions are relaxed numerically below.

The example uses round parameters: start $20\pm4$ µS (mean and standard deviation), target 100 µS or 10 kΩ, $m=4$ µS, $k=2$, $c=0.15$. All spreads are standard deviations.

## First contribution: a fixed number of pulses

After $N$ pulses, $G=G_0+m\,gS$ with $S=\sum_i\xi_i$, $\langle S\rangle=N$ and ${\rm Var}\,S=N/k$. Since $g$ and $S$ are independent and $\langle g^2\rangle=1+c^2$,
$${\rm Var}(gS)=\langle g^2\rangle\langle S^2\rangle-N^2=(1+c^2)\left(N^2+\frac Nk\right)-N^2=N^2c^2+\frac{N(1+c^2)}{k}.$$
Hence
$${\rm Var}\,G=\sigma_0^2+\frac{Nm^2(1+c^2)}{k}+N^2m^2c^2 .$$

The random parts of the steps partly cancel, so their contribution to the spread grows as $\sqrt N$. A gain error repeats at every pulse and grows as $N$. For $N=20$ the contributions are 4 µS from the start, 12.79 µS from random steps and 12.00 µS from gain. Their sum in quadrature is
$$\sqrt{4^2+12.79^2+12.00^2}=17.99\ \text{µS}.$$

Smaller steps are no complete cure here. At fixed travel $Nm$ the random term falls in proportion to $m$, but the gain term $(Nm)^2c^2$ stays.

## Second contribution: the overshoot

With verification, $N$ is no longer prescribed. The final conductance is $T+O$, where $O\ge0$ is the overshoot of the last pulse, so the spread of $G$ is the spread of $O$.

**Loss of memory.** For a given cell, a gamma step of integer shape $k$ is a sum of $k$ independent exponential pieces, each of rate $\lambda=k/(gm)$ per unit conductance. Laid end to end, the pieces of all pulses mark the points of a Poisson process on the conductance axis. The number $M$ of pieces completed within the distance $D$ is therefore Poisson with mean $\lambda D$.

The pulse that crosses the threshold has already completed $r=M\bmod k$ of its pieces. It has $q=k-r$ still to finish, counting the one that straddles the threshold. An exponential variable has no memory, so the part of that piece beyond the threshold is again exponential with rate $\lambda$. Thus $O$ is a sum of $q$ independent exponential pieces.

To find the distribution of $r$, let $\omega=e^{2\pi i/k}$. The sum $\frac1k\sum_{j=0}^{k-1}\omega^{j(M-r)}$ is 1 when $M-r$ is a multiple of $k$ and 0 otherwise. Averaging it with $\langle z^M\rangle=e^{\lambda D(z-1)}$ gives
$$P(r)=\frac1k\sum_{j=0}^{k-1}\omega^{-jr}e^{\lambda D(\omega^j-1)} .$$
The term $j=0$ is $1/k$. Each other term has modulus at most $\frac1k e^{-\lambda D(1-\cos2\pi/k)}$. Far from the start, $r$ is therefore uniform and so is $q$ on $1,\dots,k$. For $k=1$ there are no other terms, and the result holds at any distance.

**Moments.** A sum of $q$ exponential pieces has mean $q/\lambda$ and variance $q/\lambda^2$, hence second moment $q(q+1)/\lambda^2$. For uniform $q$,
$$\langle q\rangle=\frac{k+1}2,\qquad \langle q(q+1)\rangle=\frac{(k+1)(2k+1)}6+\frac{k+1}2=\frac{(k+1)(k+2)}3 .$$
With $1/\lambda=gm/k$, at given gain,
$$\langle O\rangle_g=\frac{gm}{2}\left(1+\frac1k\right),\qquad \langle O^2\rangle_g=\frac{g^2m^2}{3}\left(1+\frac1k\right)\left(1+\frac2k\right).$$
Averaging over $g$ and subtracting the squared mean gives $\sigma_{\rm v}=am$ with
$$a^2=\frac{1+c^2}{3}\left(1+\frac1k\right)\left(1+\frac2k\right)-\frac14\left(1+\frac1k\right)^2 .$$

In the example $a^2=1.0225-0.5625=0.4600$, so $a=0.678$ and $\sigma_{\rm v}=2.71$ µS. The pulse-by-pulse simulation also gives 2.71 µS. Verification has narrowed the distribution by $17.99/2.71=6.6$, at the same mean step.

**Limits.** For $c=0$ and $k=1$, the overshoot is exponential and $a=1$. For $c=0$ and nearly regular steps, $k\to\infty$, $a\to1/\sqrt{12}$, the spread of a uniform distribution of width $m$. The order of limits matters: for large $k$ the exponent above is about $2\pi^2D/(km)$, so the distance must grow with $k$. For one given start and gain, perfectly regular steps never forget the start. Over many cells this matters little once the starts are spread by about $m$, or the gain spread shifts the total travel by about $m$, as in the example: the overshoot is then nearly uniform over the cells and $\sigma_{\rm v}=am$ holds even for regular steps.

A short distance shows the memory directly. For $k=2$ and $g=1$, $P(r=0)=\frac12(1+e^{-4D/m})$, and
$$\langle O\rangle=\frac m2\,[2P(0)+P(1)]=\frac m4\left(3+e^{-4D/m}\right).$$
At $D=0.3m$ this is $0.825m$, against $0.823m$ in simulation and $0.75m$ far away. In the example $D\approx20m$, and the correction is negligible.

## Why stopping helps: the count must belong to the cell

The pulses themselves are no more regular than before. The narrowing comes from a correlation: a cell with strong increments stops early and a weak one continues. The simulated correlation between gain and pulse count is $-0.66$, while that between start and final conductance is $-0.003$, consistent with zero. The gain is only part of the story: counts adjusted to the gain alone would remove the gain term and leave the start and random-step terms, about 13 µS. In variance the gain term is a little under half of what verification removes (about 144 of 316 µS²). The rest, which takes the spread from about 13 to 2.7 µS, comes from the count answering the cell's own start and the random increments it actually received.

The explanation can be put to a test. Keep the set of pulse counts from the verified run, but deal them out to the cells at random. Now $N$ varies and is independent of the gain. With $\langle S\rangle=\langle N\rangle$ and $\langle S^2\rangle=\langle N^2\rangle+\langle N\rangle/k$, the calculation for fixed $N$ becomes
$${\rm Var}\,G=\sigma_0^2+\frac{\langle N\rangle m^2(1+c^2)}{k}+\langle N\rangle^2m^2c^2+(1+c^2)m^2\,{\rm Var}\,N .$$
The last term is extra, so the result should be worse than a fixed count. The simulation gives 26.14 µS, compared with 17.99 µS for 20 fixed pulses. Variable counts narrow the distribution when they answer the cell's own increments; given to the wrong cells, they broaden it.

**The price in pulses.** Pulse $i$ is applied if $N\ge i$, which is decided by the earlier increments and is independent of $\xi_i$. So, at given gain,
$$\langle D+O\rangle_g=\sum_{i\ge1}\langle X_i\rangle_g\,P(N\ge i)=gm\,\langle N\rangle_g .$$
Dividing by $gm$ gives $\langle N\rangle_g=D/(gm)+\frac12(1+1/k)$, with $D$ now the mean distance. For gamma-distributed gain, of shape $1/c^2$ and scale $c^2$, integration gives $\langle1/g\rangle=1/[c^2(1/c^2-1)]=1/(1-c^2)$. Therefore
$$\langle N\rangle=\frac{D}{m(1-c^2)}+\frac12\left(1+\frac1k\right).$$
With $D=98.84-20=78.84$ µS this is $20.16+0.75=20.9$ pulses. The overshoot falls as $m$, and the number of pulses rises as $1/m$.

## Third contribution: relaxation after the reading

Suppose that each pulse renews a population of defects. Their number in a cell is Poisson, with mean density $\nu$ per unit $\ln\Gamma$, where $\Gamma$ is the relaxation rate. Each defect fires once, after an exponential waiting time, and changes $G$ by a jump $J$ independent of its rate and of $G$. A flat density in $\ln\Gamma$ arises, for instance, from thermally activated jumps with a flat distribution of barriers.

A defect fires between $t_{\rm v}$ and $t_{\rm r}$ with probability $e^{-\Gamma t_{\rm v}}-e^{-\Gamma t_{\rm r}}$. The mean number of such jumps is
$$n=\nu\int_0^\infty\frac{d\Gamma}{\Gamma}\left(e^{-\Gamma t_{\rm v}}-e^{-\Gamma t_{\rm r}}\right)=\nu\int_{t_{\rm v}}^{t_{\rm r}}dt\int_0^\infty d\Gamma\,e^{-\Gamma t}=\nu\int_{t_{\rm v}}^{t_{\rm r}}\frac{dt}t=\nu\ln\frac{t_{\rm r}}{t_{\rm v}} .$$
A real band of rates is finite; the formula needs its slowest rate well below $1/t_{\rm r}$ and its fastest well above $1/t_{\rm v}$.

**Independence.** Let the total number of defects be Poisson with mean $\mu$, and let each fire early, late or not at all with probabilities $p_1,p_2,p_3$. Multiplying the Poisson and multinomial probabilities gives
$$e^{-\mu}\frac{\mu^{n_1+n_2+n_3}}{(n_1+n_2+n_3)!}\;\frac{(n_1+n_2+n_3)!}{n_1!\,n_2!\,n_3!}\,p_1^{n_1}p_2^{n_2}p_3^{n_3}=\prod_{s=1}^3 e^{-\mu p_s}\frac{(\mu p_s)^{n_s}}{n_s!},$$
because $p_1+p_2+p_3=1$. The counts are independent, so what was seen before $t_{\rm v}$ says nothing about what follows. The simulated correlation between early and later relaxation is 0.000. With a fixed number of defects per cell, early firing would deplete the later supply, and a reading history would carry some information.

For $n$ jumps on average, the sum has mean $n\langle J\rangle$ and variance $n\,{\rm Var}J+n\langle J\rangle^2=n\langle J^2\rangle$: the first term comes from the sizes, the second from the Poisson count. Thus $B=\nu\langle J^2\rangle$, and
$${\rm Var}\,G(t_{\rm r})={\rm Var}\,G(t_{\rm v})+\nu\langle J^2\rangle\ln\frac{t_{\rm r}}{t_{\rm v}}\ \ge\ \nu\langle J^2\rangle\ln\frac{t_{\rm r}}{t_{\rm v}} .$$

Nothing in this last step refers to the stopping rule. Within the model, the floor holds for any rule that uses readings up to $t_{\rm v}$ and sends no pulse afterwards. Verification removes errors that exist when the reading is taken, and these do not exist yet.

Take $\nu=0.4$, jumps of 1 µS of which 60 % are downward, $t_{\rm v}=1$ µs and $t_{\rm r}=10^4$ s. Then $\ln(t_{\rm r}/t_{\rm v})=23.03$, $n=9.21$ and $\sigma_{\rm r}=\sqrt{9.21}=3.03$ µS. The mean drift is $9.21\times(-0.2)=-1.84$ µS. A known drift can be offset by the threshold, $T=100-3.00+1.84=98.84$ µS, where 3.00 µS is the mean overshoot. The variance cannot be offset.

## Weighing the contributions

For the verified cells at the time of use,
$$\sigma=\sqrt{a^2m^2+\sigma_{\rm r}^2}=\sqrt{2.71^2+3.03^2}=4.07\ \text{µS}.$$
The fixed count, with the same relaxation added, gives 18.24 µS. The improvement has fallen from 6.6 at the reading to 4.5 at use. With verification at 1 µs it cannot exceed $18.24/3.03=6.0$, however fine the pulses, if the fixed-count reference is held as it is.

The two parts are equal at $m^*=\sigma_{\rm r}/a=4.47$ µS. Differentiating $\ln\sigma$ gives
$$\frac{d\ln\sigma}{d\ln m}=\frac{a^2m^2}{a^2m^2+\sigma_{\rm r}^2}=\frac{m^2}{m^2+m^{*2}} .$$
Well above $m^*$ the final spread follows the step. Well below it, $\sigma\approx\sigma_{\rm r}(1+m^2/2m^{*2})$, and a smaller step buys almost nothing. The scan holds $k$, $c$ and the relaxation fixed:

| $m$ (µS) | spread at verify (µS) | spread at use (µS) | mean pulses |
|---|---|---|---|
| 8 | 5.43 | 6.22 | 10.4 |
| 4 | 2.71 | 4.07 | 20.9 |
| 2 | 1.36 | 3.32 | 41.8 |
| 1 | 0.68 | 3.11 | 83.7 |

From 4 to 1 µS, the tabulated spread at verify falls fourfold and the number of pulses rises fourfold, while the spread at use falls by 24 %. The table ignores a scatter that does not scale with $m$, and its last row is optimistic. Each increment includes the jumps before the reading, whose variance is about $\nu\langle J^2\rangle[\ln(\Gamma_{\max}t_{\rm v})+0.58]$, with $\Gamma_{\max}$ the fastest rate: 2.1 µS² for $10^8$ s$^{-1}$ and 6.7 µS² for $10^{13}$ s$^{-1}$, whatever $m$ is. The step variance $m^2/k$ is only 2 µS² at $m=2$ µS and 0.5 µS² at $m=1$ µS, so there the early jumps alone exceed it, and the steps cannot be positive gamma variables with $k$ fixed. The spread at verify then stops falling in proportion to $m$ and levels off at roughly half the spread of these early jumps, about 0.8 µS for $10^8$ s$^{-1}$ and 1.3 µS for $10^{13}$ s$^{-1}$, so finer pulses gain even less than the table shows. The rows at 2 and 4 µS can move either way, since the jumps change the shape of the step distribution as well as its width: at $m=4$ µS the spread at verify lies between about 2.2 and 3.0 µS, depending on $\Gamma_{\max}$ and on whether the jumps are counted within $m^2/k$ or added to it. Even at $m=4$ µS these jumps make about 5 to 14 % of the increments negative. They also carry a mean drift per pulse, $-0.41$ µS for $10^8$ s$^{-1}$ and $-1.34$ µS for $10^{13}$ s$^{-1}$; $m$ is the step net of this drift, so a pulse whose own effect is smaller makes no progress on average.

**Moving the reading.** A later check attacks the floor itself. Cells are written as before and read again at $t_{\rm w}=1$ s. Those outside $\pm2$ µS of 100.74 µS, the target corrected for the drift still to come, are reset and written afresh. The remaining floor is
$$\sqrt{0.4\times\ln10^4}=1.92\ \text{µS}.$$
The accepted cells have a spread of 1.12 µS at the check, so at use the spread is $\sqrt{1.12^2+1.92^2}=2.22$ µS. This costs 2.2 writing rounds per cell on average, each with a wait of 1 s. Only about half of the variance removed comes from waiting; the rest comes from the window cutting the overshoot. The same window applied at 1 µs, centred on 101.84 µS, gives 3.24 µS at use in 1.8 rounds, and a wait of 100 s gives 1.76 µS in 2.4 rounds. The return is logarithmic: each decade of waiting removes 0.92 µS² from the floor variance. Halving the original floor variance of 9.21 µS² requires $t_{\rm w}=\sqrt{t_{\rm v}t_{\rm r}}=0.1$ s; halving what remains after a check at 1 s would require waiting 100 s.

**In resistance.** Since $R=1/G$, a small deviation obeys $\delta R=-\delta G/G^2$, and $\sigma_R\approx\sigma/G^2$. For the verified cells this is 0.407 kΩ; the simulation gives 0.402 kΩ. It is lower because the overshoot skews $G$ toward high values, which the curvature of $1/G$ compresses; a symmetric $G$ of the same spread would give 0.410 kΩ. The late check gives 0.223 kΩ and the fixed count 1.99 kΩ. The fixed count is not offset for the drift, so its mean is 98.2 µS; the linear rule at that mean gives 1.89 kΩ, 5 % low. It also misses the skew: the 5 % and 95 % points, 7.66 and 14.12 kΩ, lie unequally about $1/(98.2\ \text{µS})=10.2$ kΩ.

## Against real cells

The parameters lie in the rough regime of hafnium-oxide filament cells, which can be set to conductances from tens of µS to above 100 µS. The defect density and jump size were chosen to give a relaxation of a few µS, so the floor is an input in size, not a prediction for a device. Verification at 1 µs is fast; at 1 ms the floor would be $\sqrt{7\times0.92}\approx2.5$ µS. Real filaments break the assumption that steps do not depend on $G$. If the mean step shrinks linearly with $G$, from 4 µS at zero conductance to nothing at 200 µS, the spread at verify drops from 2.71 to 1.39 µS, close to the 1.37 µS obtained by putting the local step at threshold into $am$. The spread at use then drops from 4.07 to about 3.3 µS, and relaxation dominates more strongly, at the cost of about 30 pulses and with a mean overshoot halved, so the threshold must be reset. The opposite dependence, steps that grow with $G$ as in an abrupt set, reverses this: a mean step rising from 4 µS at zero to 8 µS at 200 µS has a local step of 6 µS at threshold, a spread of about 4.0 µS at verify and 5.0 µS at use, and the overshoot then dominates. For one-way pulsing, which contribution matters is decided by comparing $\sigma_{\rm r}$ with $am$ at the threshold, so the regularity of the steps counts as well as their size: $m=4$ µS with $k=1$ gives about 4.1 µS, above the 3.03 µS floor, while $m=6$ µS with $k=10$ gives 2.3 µS, below it. The local step can be used in $am$ when the mean step changes little over one pulse, as in these two linear laws; a truly abrupt set lies outside that condition. A scheme that corrects an overshoot with reset pulses lies outside the rule altogether, since the window then sets the spread at verify: with reset steps of the same statistics and a window of $\pm2$ µS, it is about 1.1 to 1.2 µS at verify and 3.25 µS at use for $(m,k)=(4,1)$, $(4,2)$, $(6,10)$ and $(8,2)$ alike. The relaxation floor is unchanged.

Other omissions act as follows, each taken alone:

- **Heating.** Let the jumps be thermally activated, with an attempt rate of $10^{13}$ s$^{-1}$ and barriers distributed flatly over the range that fires, about 0.35 to 1.3 eV. Storage at 358 K instead of 300 K after verification raises $\sigma_{\rm r}$ to 3.50 µS and the total to 4.43 µS, with a further drift of $-0.61$ µS.
- **Read noise.** Telegraph noise of $\pm1$ µS, independent at each reading, raises the spread at use to 4.31 µS, including the noise of the final reading. Thermal noise, 0.014 µS for a 0.1 µs reading at 0.2 V, is negligible, and so is shot noise, at most 0.03 µS.
- **Negative steps.** Normal increments with the same mean and variance, some of them negative, give 2.22 µS at verify instead of 2.71 µS. The drop comes from the loss of skew, not from the negative steps. For positive steps far from the start $\langle O^2\rangle_g=g^2m^2\langle\xi^3\rangle/3$, and $\langle\xi^3\rangle$ is 2.5 here against 3 for the gamma steps; positive steps with these moments would give 2.15 µS, so the negative steps raise the spread slightly.
- **Discrete channels.** The conductance quantum $2e^2/h$ is 77.5 µS, so the target is about 1.3 quanta. If a pulse opens or closes a whole channel, increments of 4 µS are a poor description and the value of $a$ found here does not apply.

The defect density $\nu$ is taken to be the same in every cell. If it varies, the drift varies with it: the variance gains a term $\langle J\rangle^2\,{\rm Var}(\nu)\ln^2(t_{\rm r}/t_{\rm v})$, and early relaxation becomes correlated with later relaxation. Both effects vanish for $\langle J\rangle=0$ and are small here: a 50 % spread of $\nu$ adds 0.85 µS² and gives a correlation of about 0.04 for $\Gamma_{\max}=10^8$ s$^{-1}$. Disturbance by the reading and a dependence of relaxation on $G$ are left out altogether. The second could make some target levels relax more than others, and the floor would then have to be found level by level. The complete numerical output follows.

## Calculated quantities

```
start mean, sd: 20, 4 uS; target 100 uS
mean step 4 uS, shape 2, gain sd 0.15
defects per unit ln(rate): 0.4; jump size 1 uS
fraction of jumps downward: 0.6
verify, late check, use: 1e-06, 1, 1e+04 s
short distance 0.3 step, mean overshoot/step: formula 0.825, simulated 0.823
FIXED COUNT of 20 pulses, before relaxation
  sd from random steps: 12.79 uS
  sd from gain differences: 12.00 uS
  total sd: formula 17.99, simulated 18.04 uS
VERIFIED, before relaxation
  threshold: 98.84 uS; mean overshoot 3.00 uS
  coefficient a: 0.6782
  sd: formula 2.71, simulated 2.71 uS
  correlation start-final: -0.003
  correlation gain-pulse count: -0.66
  sd with pulse counts shuffled: 26.14 uS
RELAXATION from verify to use
  ln(time ratio): 23.03; mean jumps 9.21
  mean drift: -1.84 uS
  sd: formula 3.03, simulated 3.04 uS
  correlation early-later relaxation: 0.000
  variance per decade of time: 0.92 uS^2
  step m* with equal contributions: 4.47 uS
SCAN: step, sd at verify, sd at use, simulated (uS); pulses
  8  5.43  6.22  6.22 ; 10.4
  4  2.71  4.07  4.07 ; 20.9
  2  1.36  3.32  3.32 ; 41.8
  1  0.68  3.11  3.11 ; 83.7
sd at use, fixed count: 18.24 uS
narrowing factor at verify: 6.63
narrowing factor at use: 4.48
largest possible factor at use: 6.01
LATE CHECK, window +-2 uS around 100.74 uS
  sd of accepted cells at check: 1.12 uS
  floor after check: 1.92 uS
  sd at use: 2.22 uS
  mean writing rounds: 2.20
RESISTANCE at use: sd; 5 % and 95 % points (kohm)
  fixed: 1.992; 7.66, 14.12
  verified: 0.402; 9.34, 10.66
  late check: 0.223; 9.66, 10.40
  verified, linear estimate of sd: 0.407 kohm
NEGLECTED EFFECTS
  storage at 358 K, not 300 K: relaxation sd 3.50, total 4.43 uS
  extra mean drift at 358 K: -0.61 uS
  telegraph noise +-1 uS: sd at verify 2.89, at use 4.31 uS
  steps vanishing at 200 uS: sd at verify 1.39, local-step formula 1.37 uS
  normal steps, some negative: sd at verify 2.22 uS
  thermal read noise (0.2 V, 1e-07 s): 0.014 uS
  conductance quantum 2e^2/h: 77.5 uS
```
